**Magnetopolaron splitting at cyclotron–phonon resonance: 2D and 3D scaling**

The program tests that the splitting scales as $\alpha^{1/2}$ in two dimensions and as $\alpha^{2/3}$ in three, where $\alpha$ is the Fröhlich constant. The factor $\kappa$ multiplies the kinetic energy along the field: 1 for free motion, 0 for none. The program asserts that the Landau-level matrix elements agree with real-space integration, and that diagonalized electron–phonon Hamiltonians reproduce the derived level positions and exponents. It also asserts the level's weight, the spectral sum rule, the continuum distribution and the resonant model's next-order term in three dimensions. The output gives exponents of 0.5000 for the 2D Hamiltonian and 0.6666 for the 3D level-to-peak distance at very weak coupling. With the 3D coupling kept and $\kappa=10^{-8}$, the exponent returns to 0.5001. For rough GaAs-like parameters the resonant model, which keeps only the lowest Landau level in the one-phonon states, gives splittings of 12.7 meV in 2D and 5.8 meV in 3D, where the upper branch is a band 4.4 meV wide.

## Numerical check

```python
"""Magnetopolaron splitting when the cyclotron and LO-phonon energies coincide.

Result under test (energy unit: phonon energy; length unit: sqrt(hbar/2 m omega)):
  2D: levels at +-sqrt(sqrt(pi)*alpha/4), so the splitting goes as alpha^(1/2).
  3D: a level at -(alpha/2)^(2/3) and a continuum peak at
      5^(-1/3)*(alpha/2)^(2/3), so the splitting goes as alpha^(2/3).
Symbols: alpha = Froehlich constant; kappa = m/m_z, the factor multiplying the
kinetic energy along the field (0: no motion, 1: free isotropic motion);
p, qz = phonon wave numbers across and along the field; depth = binding below
the threshold (lowest Landau level + one phonon).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_hermite, gammaln

# Quadrature in p, clustered towards p = 0
nodes, gauss = np.polynomial.legendre.leggauss(400)
u = 0.5 * (nodes + 1)
P = 7 * u**2
DP = 7 * u * gauss
FORM = DP * P**2 * np.exp(-P**2)


def weight_from_level_one(m, s):
    """Squared plane-wave element between Landau levels 1 and m."""
    return np.exp(-s + (m - 1) * np.log(s) - gammaln(m + 1)) * (m - s)**2


def self_energy(root, alpha, kappa=1.0):
    """Resonant self-energy; root = sqrt(-energy), with Re(root) >= 0."""
    r = np.asarray(root)[..., None]
    return -alpha * (FORM / (r * (r + np.sqrt(kappa) * P))).sum(-1)


def solve_depth(alpha, kappa=1.0, detuning=0.0):
    def mismatch(e):
        return float(e + detuning + self_energy(np.sqrt(e), alpha, kappa))
    return brentq(mismatch, 1e-14, 10.0, xtol=1e-18, rtol=1e-12)


def spectrum(energy, alpha, detuning=0.0):
    """3D spectral density of the n=1 state above the threshold."""
    energy = np.asarray(energy, dtype=float)
    sigma = self_energy(-1j * np.sqrt(energy), alpha)
    return -np.imag(1 / (energy - detuning - sigma)) / np.pi


def find_peak(alpha, detuning=0.0):
    scale = (alpha / 2)**(2 / 3)
    found = minimize_scalar(
        lambda x: -float(spectrum(x * scale, alpha, detuning)) * scale,
        bounds=(0.02, 4.0), method="bounded", options={"xatol": 1e-7})
    return found.x * scale


def diagonalize_3d(alpha, kappa, qmax):
    """n=1 level plus one-phonon states on a mesh of qz and p."""
    qz = np.geomspace(1e-8, qmax, 700)
    dqz = qz * np.log(qz[1] / qz[0])
    p = np.geomspace(1e-9, 7, 500)
    dp = p * np.log(p[1] / p[0])
    across = (dp * p**3 * np.exp(-p**2) / (p**2 + qz[:, None]**2)).sum(1)
    h = np.zeros((701, 701))
    h[np.arange(1, 701), np.arange(1, 701)] = kappa * qz**2
    h[0, 1:] = h[1:, 0] = np.sqrt(2 * alpha / np.pi * dqz * across)
    values, vectors = eigh(h)
    return values, vectors[0]**2


def diagonalize_2d(alpha, levels=13):
    """n=1 level plus one-phonon states in many Landau levels, strict 2D."""
    x, w = np.polynomial.legendre.leggauss(50)
    p, dp = 4 * (x + 1), 4 * w
    energy = np.concatenate([np.full(50, float(m)) for m in range(levels)])
    c2 = np.concatenate([alpha * dp * weight_from_level_one(m, p**2)
                         for m in range(levels)])
    h = np.diag(np.concatenate([[0.0], energy]))
    h[0, 1:] = h[1:, 0] = np.sqrt(c2)
    values, vectors = eigh(h)
    bright = np.argsort(vectors[0]**2)[-2:]
    return abs(values[bright[1]] - values[bright[0]])


def split_2d(alpha):
    return 2 * np.sqrt(np.sqrt(np.pi) * alpha / 4)


# Plane-wave matrix elements, integrated in real space (magnetic length = 1)
x = np.linspace(-16, 16, 4001)


def oscillator(n, y):
    norm = np.exp(0.5 * (n * np.log(2) + gammaln(n + 1))) * np.pi**0.25
    return eval_hermite(n, y) * np.exp(-y**2 / 2) / norm


for qx, qy in ((0.7, 0.4), (1.5, -1.1)):
    for m in range(5):
        integrand = oscillator(m, x) * np.exp(1j * qx * x) * oscillator(1, x - qy)
        direct = abs(integrand.sum() * (x[1] - x[0]))**2
        s_arg = (qx**2 + qy**2) / 2
        assert abs(direct - weight_from_level_one(m, s_arg)) < 1e-10

# 2D splitting with non-resonant Landau levels present
s_low, s_high = diagonalize_2d(1e-4), diagonalize_2d(1e-3)
slope_2d = np.log10(s_high / s_low)
assert abs(s_low / split_2d(1e-4) - 1) < 2e-3
assert abs(slope_2d - 0.5) < 2e-3

# 3D level from the mesh Hamiltonian against the one-variable equation
v_a, w_a = diagonalize_3d(1e-9, 1.0, 100.0)
v_b, w_b = diagonalize_3d(1e-8, 1.0, 100.0)
v_heavy, _ = diagonalize_3d(1e-9, 4.0, 100.0)
slope_3d = np.log10(v_b[0] / v_a[0])
assert abs(-v_a[0] / solve_depth(1e-9) - 1) < 1e-3
assert abs(-v_heavy[0] / solve_depth(1e-9, 4.0) - 1) < 1e-3
assert abs(-v_a[0] / (0.5e-9)**(2 / 3) - 1) < 5e-3
assert abs(-v_heavy[0] / (0.25e-9)**(2 / 3) - 1) < 5e-3
assert abs(slope_3d - 2 / 3) < 2e-3
assert abs(w_a[0] - 2 / 3) < 5e-3

# Same 3D coupling, longitudinal motion nearly frozen: the 2D law returns
f_a, _ = diagonalize_3d(1e-3, 1e-8, 1e5)
f_b, _ = diagonalize_3d(2e-3, 1e-8, 1e5)
slope_frozen = np.log(f_b[0] / f_a[0]) / np.log(2)
assert abs(slope_frozen - 0.5) < 5e-3
assert abs(-2 * f_a[0] / split_2d(1e-3) - 1) < 5e-3

# Next-order term of the resonant model (non-resonant shifts also enter at
# order alpha); tolerance covers the following, logarithmic term
g_small = 0.5e-8
next_term = (g_small**(2 / 3) - solve_depth(1e-8)) / g_small
assert abs(next_term / (2 * np.sqrt(np.pi) / 3) - 1) < 0.03

# Upper peak and exponent of the full 3D splitting
assert abs(find_peak(1e-9) / ((0.5e-9)**(2 / 3) * 5**(-1 / 3)) - 1) < 0.01
gap_a = solve_depth(1e-9) + find_peak(1e-9)
gap_b = solve_depth(1e-8) + find_peak(1e-8)
slope_gap = np.log10(gap_b / gap_a)
assert abs(slope_gap - 2 / 3) < 3e-3

# Example parameters: rough GaAs-like values
alpha, mass_ratio, phonon_mev = 0.07, 0.067, 36.0
mass = mass_ratio * const.m_e
mev = 1e-3 * const.e
omega = phonon_mev * mev / const.hbar
field = mass * omega / const.e
radius = np.sqrt(const.hbar / (2 * mass * omega)) * 1e9
depth, peak = solve_depth(alpha), find_peak(alpha)
lead_depth = (alpha / 2)**(2 / 3)
lead_peak = lead_depth * 5**(-1 / 3)

# Weight, sum rule and continuum distribution at the example's coupling
step = 1e-4 * depth
slope_sigma = (self_energy(np.sqrt(depth - step), alpha)
               - self_energy(np.sqrt(depth + step), alpha)) / (2 * step)
level_weight = float(1 / (1 - slope_sigma))
v_ex, w_ex = diagonalize_3d(alpha, 1.0, 100.0)
assert abs(-v_ex[0] / depth - 1) < 1e-3
assert abs(w_ex[0] - level_weight) < 1e-3
grid = np.geomspace(1e-10, 1e3, 4000)
mass_density = spectrum(grid, alpha) * grid
steps = 0.5 * (mass_density[1:] + mass_density[:-1]) * np.diff(np.log(grid))
cumulative = np.concatenate([[0.0], np.cumsum(steps)])
assert abs(level_weight + cumulative[-1] - 1) < 1e-3
for target in (0.03, 0.1, 0.3, 1.0):
    k = int(np.argmin(abs(v_ex - target)))
    mesh_sum = w_ex[1:k].sum() + 0.5 * w_ex[k]
    # half of one mesh state's weight is the resolution of this comparison
    assert abs(mesh_sum - np.interp(v_ex[k], grid, cumulative)) < 0.01
half = 0.5 * float(spectrum(peak, alpha))
left = brentq(lambda e: float(spectrum(e, alpha)) - half, 1e-9, peak)
right = brentq(lambda e: float(spectrum(e, alpha)) - half, peak, 50 * peak)

# Non-resonant shifts of levels 1 and 0: their difference is a detuning.
# It is not the full correction: in 2D the energy dependence of the shifts and
# two-phonon exchange change the splitting at the same order, and by more.
dp_line = 0.005
p_line = (np.arange(6000) + 0.5) * dp_line
s_line = p_line**2
sum_2d = sum_3d = 0.0
for m in range(1, 401):
    from_zero = np.exp(-s_line + (m - 1) * np.log(s_line) - gammaln(m))
    difference = weight_from_level_one(m, s_line) - from_zero
    sum_2d -= difference.sum() * dp_line / m
    kernel = 1 / (np.sqrt(m) * (np.sqrt(m) + p_line))
    sum_3d -= (difference * kernel).sum() * dp_line
assert abs(sum_2d - np.sqrt(np.pi) * (1 - np.log(2)) / 2) < 3e-4
det_2d, det_3d = alpha * sum_2d, alpha * sum_3d
gap_2d = split_2d(alpha)
gap_2d_detuned = np.sqrt(gap_2d**2 + det_2d**2)
gap_3d_detuned = solve_depth(alpha, 1.0, det_3d) + find_peak(alpha, det_3d)

# Finite well width: hard-wall ground subband
well_nm = 10.0
xp, wp = np.polynomial.legendre.leggauss(40)
p_well, dp_well = 3 * (xp + 1), 3 * wp
z = (np.arange(300) + 0.5) / 300
density = 2 * np.sin(np.pi * z)**2 / 300
distance = abs(z[:, None] - z[None, :])
arg = p_well * well_nm / radius
overlap = np.array([density @ np.exp(-a * distance) @ density for a in arg])
a2 = arg**2 + 4 * np.pi**2
closed = (3 * arg + 8 * np.pi**2 / arg
          - 32 * np.pi**4 * (1 - np.exp(-arg)) / (arg**2 * a2)) / a2
assert np.max(abs(overlap - closed)) < 1e-3
strength = alpha * (dp_well * p_well**2 * np.exp(-p_well**2) * overlap).sum()
gap_well = 2 * np.sqrt(strength)
subband = 3 * (np.pi * const.hbar / (well_nm * 1e-9))**2 / (2 * mass) / mev

# Other neglected effects
gap_band_mev = 1500.0


def two_band(e):
    return gap_band_mev * (np.sqrt(1 + 4 * e / gap_band_mev) - 1) / 2


cyclotron_np = two_band(1.5 * phonon_mev) - two_band(0.5 * phonon_mev)
mobility = 1e5
scatter = const.hbar * const.e / (mass * mobility * 1e-4) / mev
broadening = np.sqrt(scatter * phonon_mev)
temperature = 4.2
thermal = const.k * temperature / mev
occupation_300 = 1 / np.expm1(phonon_mev * mev / (const.k * 300))
landau_density = const.e * field / const.h * 1e-4

print(f"Exponent, 2D Hamiltonian, alpha 1e-4 to 1e-3: {slope_2d:.4f}")
print(f"Exponent, 3D level, alpha 1e-9 to 1e-8: {slope_3d:.4f}")
print(f"Exponent, 3D level-to-peak, same range: {slope_gap:.4f}")
print(f"Exponent, 3D coupling, kappa = 1e-8: {slope_frozen:.4f}")
print(f"Weight of 3D level at alpha = 1e-9: {w_a[0]:.4f}")
print(f"Next-order coefficient at alpha = 1e-8: {next_term:.4f}")
print(f"Next-order coefficient, limit: {2*np.sqrt(np.pi)/3:.4f}")
for a in (1e-6, 1e-4, 1e-2, alpha):
    local = np.log(solve_depth(1.01 * a) / solve_depth(a / 1.01))
    local /= 2 * np.log(1.01)
    ratio = solve_depth(a) / (a / 2)**(2 / 3)
    print(f"alpha {a:.0e}: 3D level exponent {local:.4f}, depth/leading {ratio:.4f}")
for kappa in (0.0, 0.001, 0.1, 1.0):
    d_k = solve_depth(alpha, kappa)
    local = np.log(solve_depth(1.01 * alpha, kappa)
                   / solve_depth(alpha / 1.01, kappa)) / (2 * np.log(1.01))
    print(f"kappa {kappa:.3f}, alpha 0.07: depth {d_k:.4f} hbar*omega, "
          f"exponent {local:.4f}")
print(f"Example alpha: {alpha:.2f}; mass: {mass_ratio:.3f} m_e")
print(f"Phonon energy: {phonon_mev:.1f} meV")
print(f"Resonant field: {field:.2f} T")
print(f"Polaron length r_p: {radius:.3f} nm")
print(f"Magnetic length: {np.sqrt(2)*radius:.3f} nm")
print(f"2D splitting: {gap_2d:.4f} hbar*omega = {gap_2d*phonon_mev:.2f} meV")
print(f"3D leading level depth: {lead_depth*phonon_mev:.2f} meV")
print(f"3D leading peak height: {lead_peak*phonon_mev:.2f} meV")
print(f"3D leading splitting: {(lead_depth+lead_peak)*phonon_mev:.2f} meV")
print(f"3D full-channel level depth: {depth*phonon_mev:.2f} meV")
print(f"3D full-channel peak height: {peak*phonon_mev:.2f} meV")
print(f"3D full-channel splitting: {(depth+peak)*phonon_mev:.2f} meV")
print(f"3D upper band full width at half maximum: {(right-left)*phonon_mev:.2f} meV")
print(f"3D level weight at alpha 0.07: {level_weight:.4f}")
print(f"Detuning coefficients of alpha, 2D and 3D: {sum_2d:.4f}, {sum_3d:.4f}")
print(f"Non-resonant detuning, 2D: {det_2d*phonon_mev:.3f} meV")
print(f"Non-resonant detuning, 3D: {det_3d*phonon_mev:.3f} meV")
print(f"2D splitting with this detuning alone: {gap_2d_detuned*phonon_mev:.2f} meV")
print(f"3D splitting with this detuning alone: {gap_3d_detuned*phonon_mev:.2f} meV")
print(f"Well width: {well_nm:.1f} nm; subband spacing: {subband:.1f} meV")
print(f"Splitting in this well: {gap_well*phonon_mev:.2f} meV")
print(f"Band gap for nonparabolicity: {gap_band_mev:.0f} meV")
print(f"Cyclotron energy lowered by nonparabolicity: "
      f"{phonon_mev-cyclotron_np:.2f} meV")
print(f"Mobility: {mobility:.0e} cm2/Vs; hbar/tau: {scatter:.3f} meV")
print(f"2D Landau-level broadening, order of size: {broadening:.2f} meV")
print(f"Thermal energy at {temperature:.1f} K: {thermal:.3f} meV")
print(f"Phonon occupation at 300 K: {occupation_300:.3f}")
print(f"Landau-level density per spin: {landau_density:.3e} cm^-2")
print("PASS")
```

Running it gives:

```
Exponent, 2D Hamiltonian, alpha 1e-4 to 1e-3: 0.5000
Exponent, 3D level, alpha 1e-9 to 1e-8: 0.6662
Exponent, 3D level-to-peak, same range: 0.6666
Exponent, 3D coupling, kappa = 1e-8: 0.5001
Weight of 3D level at alpha = 1e-9: 0.6664
Next-order coefficient at alpha = 1e-8: 1.1672
Next-order coefficient, limit: 1.1816
alpha 1e-06: 3D level exponent 0.6638, depth/leading 0.9910
alpha 1e-04: 3D level exponent 0.6550, depth/leading 0.9623
alpha 1e-02: 3D level exponent 0.6295, depth/leading 0.8673
alpha 7e-02: 3D level exponent 0.6120, depth/leading 0.7936
kappa 0.000, alpha 0.07: depth 0.1761 hbar*omega, exponent 0.5000
kappa 0.001, alpha 0.07: depth 0.1690 hbar*omega, exponent 0.5099
kappa 0.100, alpha 0.07: depth 0.1273 hbar*omega, exponent 0.5639
kappa 1.000, alpha 0.07: depth 0.0849 hbar*omega, exponent 0.6120
Example alpha: 0.07; mass: 0.067 m_e
Phonon energy: 36.0 meV
Resonant field: 20.83 T
Polaron length r_p: 3.974 nm
Magnetic length: 5.621 nm
2D splitting: 0.3522 hbar*omega = 12.68 meV
3D leading level depth: 3.85 meV
3D leading peak height: 2.25 meV
3D leading splitting: 6.10 meV
3D full-channel level depth: 3.06 meV
3D full-channel peak height: 2.73 meV
3D full-channel splitting: 5.79 meV
3D upper band full width at half maximum: 4.39 meV
3D level weight at alpha 0.07: 0.6120
Detuning coefficients of alpha, 2D and 3D: 0.2719, 0.1912
Non-resonant detuning, 2D: 0.685 meV
Non-resonant detuning, 3D: 0.482 meV
2D splitting with this detuning alone: 12.70 meV
3D splitting with this detuning alone: 5.76 meV
Well width: 10.0 nm; subband spacing: 168.4 meV
Splitting in this well: 9.98 meV
Band gap for nonparabolicity: 1500 meV
Cyclotron energy lowered by nonparabolicity: 1.60 meV
Mobility: 1e+05 cm2/Vs; hbar/tau: 0.173 meV
2D Landau-level broadening, order of size: 2.49 meV
Thermal energy at 4.2 K: 0.362 meV
Phonon occupation at 300 K: 0.331
Landau-level density per spin: 5.038e+11 cm^-2
PASS
```
